# Alpha-quartz listings, Dauphiné twins and duplicate detection: verification in Python

```python
# Result under test: two P3_1 21 quartz listings with silicon x and 1-x are one
# structure in two orientations (180 degree turn about c), provided the oxygen
# sites are turned too; with fixed axes no translation makes them coincide.
# a, c: cell lengths in nm; x: silicon parameter; (u, v, w): oxygen coordinates.
# Fractional coordinates are used; rows of CELL are the lattice vectors.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import linear_sum_assignment

a, c = 0.491, 0.540
x_si = 0.47
oxygen = np.array([0.414, 0.267, 0.214])
CELL = np.array([[a, 0, 0], [-a / 2, a * np.sqrt(3) / 2, 0], [0, 0, c]])
INV_CELL = np.linalg.inv(CELL)
METRIC = CELL @ CELL.T
SPECIES = np.array([0] * 3 + [1] * 6)
FORBID = 1e3 * (SPECIES[:, None] != SPECIES[None, :])
PLANE = np.array([[i, j, 0] for i in (-1, 0, 1) for j in (-1, 0, 1)])
TWIN = np.diag([-1, -1, 1])
GENERATORS = [
    (np.array([[0, -1, 0], [1, -1, 0], [0, 0, 1]]), np.array([0, 0, 1 / 3])),
    (np.array([[0, 1, 0], [1, 0, 0], [0, 0, -1]]), np.zeros(3))]


def same_site(p, q):
    d = np.asarray(p) - np.asarray(q)
    return np.all(np.abs(d - np.round(d)) < 1e-8)


def orbit(point):
    """All sites generated from one point by the space group."""
    sites = [np.asarray(point, float)]
    for site in sites:              # the list grows while it is scanned
        for W, shift in GENERATORS:
            new = W @ site + shift
            if not any(same_site(new, old) for old in sites):
                sites.append(new)
    return np.array(sites)


def crystal(x, oxy):
    si, ox = orbit([x, 0, 1 / 3]), orbit(oxy)
    assert len(si) == 3 and len(ox) == 6
    return np.vstack([si, ox])


def fit(A, B, t):
    """Pair like atoms, then improve the origin shift t, until stationary."""
    for _ in range(40):
        D = B[None] - A[:, None] - t
        D = D - np.round(D)
        vec = (D[:, :, None, :] + PLANE) @ CELL
        d2 = (vec**2).sum(-1)
        image = d2.argmin(-1)
        i, j = linear_sum_assignment(d2.min(-1) + FORBID)
        disp = vec[i, j, image[i, j]]
        mean = disp.mean(0)
        if np.linalg.norm(mean) < 1e-12:
            break
        t = t + mean @ INV_CELL
    size = np.linalg.norm(disp, axis=1)
    return np.sqrt((size**2).mean()), size, t


def match(A, B, M):
    """Lowest rms for rotation M; silicon-to-silicon shifts find any exact match."""
    R = A @ M.T
    starts = [B[j] - R[i] for i in range(3) for j in range(3)]
    starts += [np.array([0, 0, k / 6]) for k in range(6)]
    return min(fit(R, B, t)[0] for t in starts)


def wide_search(A, B, M):
    """Lowest rms for rotation M from a grid of origin shifts."""
    R = A @ M.T
    grid = itertools.product(np.arange(6) / 6, np.arange(6) / 6,
                             np.arange(12) / 12)
    return min((fit(R, B, np.array(t)) for t in grid), key=lambda r: r[0])


IMAGES = np.array(list(itertools.product(range(-3, 4), repeat=3)))


def distances(P, Q, count):
    D = Q[None, :, None] - P[:, None, None]
    D = D - np.round(D) + IMAGES
    r = np.sort(np.linalg.norm(D @ CELL, axis=-1).ravel())
    return r[r > 1e-6][:count]


def spectrum(S):
    return np.concatenate([distances(S[:3], S[:3], 60),
                           distances(S[:3], S[3:], 120),
                           distances(S[3:], S[3:], 120)])


def displacement_formulas(x, oxy):
    u, v, w = oxy
    d_si = a * abs(1 - 2 * x)
    d_ox = np.hypot(a * (u - 2 * v), c * (1 / 3 - 2 * w))
    return d_si, d_ox, np.sqrt((d_si**2 + 2 * d_ox**2) / 3)


# Two listings; the second names its oxygen by a less obvious site of the orbit
u, v, w = oxygen
oxygen_B = np.array([u, u - v, 1 / 3 - w])
A = crystal(x_si, oxygen)
B = crystal(1 - x_si, oxygen_B)
assert any(same_site(TWIN @ oxygen, site) for site in B[3:])
for W, shift in GENERATORS:         # twin turn commutes with each generator
    assert np.array_equal(TWIN @ W, W @ TWIN)
    assert same_site(TWIN @ shift, shift)

# The cell is a sensible quartz: four oxygens round each silicon
bonds_A = distances(A[:1], A[3:], 5)
bonds_B = distances(B[:1], B[3:], 5)
assert bonds_A[3] < 0.17 and bonds_A[4] > 0.25
assert np.allclose(bonds_A, bonds_B, atol=1e-12)

# All lattice rotations, found from the metric alone
rotations = []
for entries in itertools.product((-1, 0, 1), repeat=9):
    M = np.array(entries).reshape(3, 3)
    if np.allclose(M.T @ METRIC @ M, METRIC, atol=1e-10):
        rotations.append(M)
proper = [M for M in rotations if np.linalg.det(M) > 0]
improper = [M for M in rotations if np.linalg.det(M) < 0]
assert len(proper) == 12 and len(improper) == 12

# Fixed axes with free origin: search against the displacement formulas
fixed_rms, fixed_size, fixed_shift = wide_search(A, B, np.eye(3))
f_si, f_ox, f_rms = displacement_formulas(x_si, oxygen)
assert np.allclose(fixed_size[:3], f_si, atol=1e-9)
assert np.allclose(fixed_size[3:], f_ox, atol=1e-9)
assert abs(fixed_rms - f_rms) < 1e-9
assert same_site(fixed_shift, np.zeros(3))
beta_oxygen = np.array([0.414, 0.207, 1 / 6])
for x, oxy in [(0.48, [0.41, 0.25, 0.20]), (0.46, [0.42, 0.27, 0.22]),
               (0.5, beta_oxygen)]:
    S = crystal(x, oxy)
    rms, size, _ = fit(S, S @ TWIN.T, np.zeros(3))
    g_si, g_ox, g_rms = displacement_formulas(x, oxy)
    assert np.allclose(size, [g_si] * 3 + [g_ox] * 6, atol=1e-9)
    assert abs(rms - g_rms) < 1e-9
beta_rms = rms
assert beta_rms < 1e-9


def translation_maps_silicon(x):
    P, Q = orbit([x, 0, 1 / 3]), orbit([1 - x, 0, 1 / 3])
    return any(all(any(same_site(p + q0 - P[0], q) for q in Q) for p in P)
               for q0 in Q)


assert translation_maps_silicon(0.5)
assert not any(translation_maps_silicon(x) for x in (0.25, 1 / 3, 0.47, 0.49))

# Full matching: which rotations carry A onto B, and which carry A onto itself
res_AB = np.array([match(A, B, M) for M in proper])
res_AA = np.array([match(A, A, M) for M in proper])
exact_AB, exact_AA = res_AB < 1e-9, res_AA < 1e-9
assert exact_AB.sum() == 6 and exact_AA.sum() == 6
assert np.array_equal(exact_AB, ~exact_AA)
assert np.allclose(res_AB[~exact_AB], fixed_rms, atol=1e-9)
twin_rms = match(A, B, TWIN)
assert twin_rms < 1e-9
improper_AB = min(match(A, B, M) for M in improper)
assert improper_AB > 0.01

# Control 1: silicon changed, oxygen left alone. Two rotations suffice because
# the other ten differ from them by symmetry operations of A.
wrong = crystal(1 - x_si, oxygen)
wrong_rms = min(wide_search(A, wrong, M)[0] for M in (np.eye(3), TWIN))
bonds_wrong = distances(wrong[:1], wrong[3:], 4)
assert min(match(A, wrong, M) for M in proper) > 0.01 and wrong_rms > 0.01
assert np.ptp(bonds_wrong) > 3 * np.ptp(bonds_A[:4])

# Control 2: inverted crystal, same distances but other handedness
mirror = -A
mirror_rms = min(wide_search(A, mirror, M)[0] for M in (np.eye(3), TWIN))
assert min(match(A, mirror, M) for M in proper) > 0.01 and mirror_rms > 0.01
assert min(match(A, mirror, M) for M in improper) < 1e-9
spec_gap_B = np.abs(spectrum(A) - spectrum(B)).max()
spec_gap_mirror = np.abs(spectrum(A) - spectrum(mirror)).max()
spec_gap_wrong = np.abs(spectrum(A) - spectrum(wrong)).max()
assert spec_gap_B < 1e-9 and spec_gap_mirror < 1e-9 and spec_gap_wrong > 0.005

# Neglected effects, with rough material inputs
corners = np.array(list(itertools.product((-1, 1), repeat=3)))
longest = np.linalg.norm(corners @ CELL, axis=1).max()
round2, round3 = 2 * 0.005 * longest, 2 * 0.0005 * longest
expansion, delta_T = 1.4e-5, 100.0
cell_change = a * expansion * delta_T
T, debye_T = 300.0, 500.0
mass = (28.085 + 2 * 15.999) / 3 * const.atomic_mass
omega_D = const.k * debye_T / const.hbar
integral = quad(lambda s: s / np.tanh(s * debye_T / (2 * T)), 1e-12, 1)[0]
vib = np.sqrt(3 * const.hbar / (2 * mass * omega_D) * integral) * 1e9
rng = np.random.default_rng(7)
noisy_twin, noisy_fixed = [], []
for _ in range(200):
    P = A + rng.normal(0, vib, A.shape) @ INV_CELL
    Q = B + rng.normal(0, vib, B.shape) @ INV_CELL
    noisy_twin.append(fit(P @ TWIN.T, Q, np.zeros(3))[0])
    noisy_fixed.append(fit(P, Q, np.zeros(3))[0])
recognised = np.mean(np.array(noisy_twin) < np.array(noisy_fixed))
assert np.mean(noisy_twin) < 0.5 * np.mean(noisy_fixed)
assert round2 < f_si and cell_change < f_si


def show(label, values, unit="", digits=4):
    text = " ".join(f"{q:.{digits}f}" for q in np.atleast_1d(values))
    print(f"{label}: {text} {unit}".rstrip())


show("cell a, c", [a, c], "nm", 3)
show("silicon x in A, B", [x_si, 1 - x_si], "", 2)
show("oxygen listed in A", oxygen, "(fractional)")
show("oxygen listed in B", oxygen_B, "(fractional)")
show("oxygen of A after twin turn, mod 1", (TWIN @ oxygen) % 1, "(fractional)")
show("four Si-O bonds in A", bonds_A[:4], "nm")
show("four Si-O bonds in B", bonds_B[:4], "nm")
show("fixed axes: silicon displacement", fixed_size[0], "nm")
show("fixed axes: oxygen displacement", fixed_size[3], "nm")
show("fixed axes: rms of nine atoms, best origin", fixed_rms, "nm")
print(f"rms after twin turn below 1e-9 nm: {twin_rms < 1e-9}")
print(f"proper lattice rotations: {len(proper)}")
print(f"proper rotations matching A to B: {exact_AB.sum()}")
print(f"proper rotations matching A to itself: {exact_AA.sum()}")
show("rms for the other proper rotations, A to B", res_AB[~exact_AB].max(), "nm")
print(f"beta geometry: fixed-axis rms below 1e-9 nm: {beta_rms < 1e-9}")
show("oxygen left alone: best rms to A", wrong_rms, "nm")
show("oxygen left alone: four Si-O bonds", bonds_wrong, "nm")
show("oxygen left alone: largest distance-list gap", spec_gap_wrong, "nm")
show("inverted crystal: best proper rms to A", mirror_rms, "nm")
print(f"inverted crystal: distance lists equal: {spec_gap_mirror < 1e-9}")
show("largest rounding mismatch, two decimals", round2, "nm")
show("largest rounding mismatch, three decimals", round3, "nm")
print(f"rough expansion coefficient: {expansion:.1e} 1/K")
show("temperature difference of listings", delta_T, "K", 0)
show("change of a for that difference", cell_change, "nm", 5)
show("temperature, rough Debye temperature", [T, debye_T], "K", 0)
show("vibration amplitude per axis (rms)", vib, "nm")
show("snapshots: mean rms after twin turn", np.mean(noisy_twin), "nm")
show("snapshots: mean rms with fixed axes", np.mean(noisy_fixed), "nm")
show("snapshots: share where twin turn fits better", 100 * recognised, "%", 1)
print("tests ok")
```

It prints:

```
cell a, c: 0.491 0.540 nm
silicon x in A, B: 0.47 0.53
oxygen listed in A: 0.4140 0.2670 0.2140 (fractional)
oxygen listed in B: 0.4140 0.1470 0.1193 (fractional)
oxygen of A after twin turn, mod 1: 0.5860 0.7330 0.2140 (fractional)
four Si-O bonds in A: 0.1603 0.1603 0.1610 0.1610 nm
four Si-O bonds in B: 0.1603 0.1603 0.1610 0.1610 nm
fixed axes: silicon displacement: 0.0295 nm
fixed axes: oxygen displacement: 0.0780 nm
fixed axes: rms of nine atoms, best origin: 0.0659 nm
rms after twin turn below 1e-9 nm: True
proper lattice rotations: 12
proper rotations matching A to B: 6
proper rotations matching A to itself: 6
rms for the other proper rotations, A to B: 0.0659 nm
beta geometry: fixed-axis rms below 1e-9 nm: True
oxygen left alone: best rms to A: 0.0170 nm
oxygen left alone: four Si-O bonds: 0.1460 0.1460 0.1790 0.1790 nm
oxygen left alone: largest distance-list gap: 0.0219 nm
inverted crystal: best proper rms to A: 0.0948 nm
inverted crystal: distance lists equal: True
largest rounding mismatch, two decimals: 0.0101 nm
largest rounding mismatch, three decimals: 0.0010 nm
rough expansion coefficient: 1.4e-05 1/K
temperature difference of listings: 100 K
change of a for that difference: 0.00069 nm
temperature, rough Debye temperature: 300 500 K
vibration amplitude per axis (rms): 0.0097 nm
snapshots: mean rms after twin turn: 0.0222 nm
snapshots: mean rms with fixed axes: 0.0690 nm
snapshots: share where twin turn fits better: 100.0 %
tests ok
```
